# Gradient-elastic constants at cubic sites and strain-split satellites in GaAs: verification in Python

```python
"""Gradient-elastic tensor of a cubic site and quadrupole satellites in GaAs.

Result under test: for site groups O, Td, Oh the traceless field gradient V
linear in the symmetric strain eps has two constants S11 and S44:
    V_xx = S11*(eps_xx - (eps_yy + eps_zz)/2),   V_xy = 2*S44*eps_xy.
For biaxial in-plane strain e0 with a traction-free surface of normal n:
    n=[001]: V_nn = -S11*e0*(c11+2*c12)/c11
    n=[111]: V_nn = -4*S44*e0*(c11+2*c12)/(c11+2*c12+4*c44)
and, to first order in the quadrupole coupling, a spin-3/2 nucleus has line
spacing e*Q*V_bb/(2h), b = field direction.
c11, c12, c44: elastic constants; Q: nuclear quadrupole moment.
Material inputs are rough sizes of measured quantities, not precise data.
"""
import itertools
import numpy as np
from scipy.constants import e as e_charge, h as planck

rng = np.random.default_rng(7)
one = np.eye(3)


def gradient_from_strain(s11, s44, eps):
    grad = 2 * s44 * eps
    np.fill_diagonal(grad, s11 * (3 * np.diag(eps) - np.trace(eps)) / 2)
    return grad


# ---------- Counting invariant tensors by averaging over each group ----------
def make_group(generators):
    members = [np.eye(3)]
    for member in members:          # the list grows while it is scanned
        for gen in generators:
            new = gen @ member
            if not any(np.allclose(new, old) for old in members):
                members.append(new)
    return members


c2z = np.diag([-1.0, -1.0, 1.0])
c3 = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]], float)
c4z = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]], float)
mirror = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 1]], float)
groups = {
    "T": make_group([c2z, c3]),
    "Th": make_group([c2z, c3, -one]),
    "O": make_group([c4z, c3]),
    "Td": make_group([c2z, c3, mirror]),
    "Oh": make_group([c4z, c3, -one]),
}
swap = np.einsum("il,jk->ijkl", one, one).reshape(9, 9)
symmetric = (np.eye(9) + swap) / 2
traceless = symmetric - np.outer(one.ravel(), one.ravel()) / 3
count, count_with_trace, projector = {}, {}, {}
for name, members in groups.items():
    average = np.zeros((81, 81))
    for rot in members:
        pair = np.kron(rot, rot)
        average += np.kron(pair, pair) / len(members)
    projector[name] = average @ np.kron(traceless, symmetric)
    count[name] = np.trace(projector[name])
    count_with_trace[name] = np.trace(average @ np.kron(symmetric, symmetric))
assert [len(groups[g]) for g in ("T", "Th", "O", "Td", "Oh")] == [12, 24, 24, 24, 48]
for name in ("O", "Td", "Oh"):
    assert abs(count[name] - 2) < 1e-10
    assert abs(count_with_trace[name] - 3) < 1e-10
for name in ("T", "Th"):
    assert abs(count[name] - 3) < 1e-10

random_tensor = rng.normal(size=81)
trial = rng.normal(size=(3, 3))
trial_strain = (trial + trial.T) / 2
for name in ("O", "Td", "Oh"):
    tensor = (projector[name] @ random_tensor).reshape(3, 3, 3, 3)
    direct = np.einsum("ijkl,kl->ij", tensor, trial_strain)
    formula = gradient_from_strain(tensor[0, 0, 0, 0], tensor[0, 1, 0, 1], trial_strain)
    assert np.allclose(direct, formula, atol=1e-11)
tensor_t = (projector["T"] @ random_tensor).reshape(3, 3, 3, 3)
assert abs(tensor_t[0, 0, 1, 1] - tensor_t[0, 0, 2, 2]) > 1e-3

# Isotropy: the response commutes with an arbitrary rotation iff 4*S44 = 3*S11
rotation, _ = np.linalg.qr(rng.normal(size=(3, 3)))


def rotation_defect(s11, s44):
    turned = gradient_from_strain(s11, s44, rotation @ trial_strain @ rotation.T)
    return np.abs(turned - rotation @ gradient_from_strain(s11, s44, trial_strain)
                  @ rotation.T).max()


assert rotation_defect(1.0, 0.75) < 1e-12 and rotation_defect(1.0, 1.0) > 1e-3

# ---------- Strained zinc-blende cluster of point charges (a/4 = 1) ----------
near = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
far = np.array([p for p in itertools.product((-2, 0, 2), repeat=3)
                if np.count_nonzero(p) == 2], float)


def cluster_gradient(deformation, zeta):
    eps = (deformation + deformation.T) / 2
    inner_shift = -2 * zeta * np.array([eps[1, 2], eps[0, 2], eps[0, 1]])
    sites = np.vstack([near @ (one + deformation).T + inner_shift,
                       far @ (one + deformation).T])
    charges = np.r_[np.ones(len(near)), -np.ones(len(far))]
    dist = np.linalg.norm(sites, axis=1)
    return (3 * np.einsum("n,ni,nj->ij", charges / dist**5, sites, sites)
            - one * np.sum(charges / dist**3))


def cluster_response(deformation, zeta, step=1e-4):
    return (cluster_gradient(step * deformation, zeta)
            - cluster_gradient(-step * deformation, zeta)) / (2 * step)


assert np.abs(cluster_gradient(np.zeros((3, 3)), 0.6)).max() < 1e-13
stretch = np.diag([1.0, 0.0, 0.0])
shear = np.zeros((3, 3))
shear[0, 1] = shear[1, 0] = 0.5
cluster = {}
for zeta in (0.0, 0.6):
    s11_c = cluster_response(stretch, zeta)[0, 0]
    s44_c = cluster_response(shear, zeta)[0, 1]
    cluster[zeta] = (s11_c, s44_c)
    # 'trial' is not symmetric: it also holds a rigid rotation
    assert np.allclose(cluster_response(trial, zeta),
                       gradient_from_strain(s11_c, s44_c, trial_strain), atol=2e-5)
assert abs(cluster[0.0][0] - cluster[0.6][0]) < 1e-9
assert abs(cluster[0.0][1] - cluster[0.6][1]) > 1e-2

# ---------- Quadrupole Hamiltonian from one charge in a p3/2 state ----------
levi = np.zeros((3, 3, 3))
for i, j, k in itertools.permutations(range(3)):
    levi[i, j, k] = np.linalg.det(one[[i, j, k]])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
total_j = [np.kron(-1j * levi[k], np.eye(2)) + np.kron(one, pauli[k] / 2)
           for k in range(3)]
j_values, j_vectors = np.linalg.eigh(sum(op @ op for op in total_j))
quartet = j_vectors[:, j_values > 2]
assert quartet.shape[1] == 4
# <p_a| x_i x_j |p_b> for unit mean-square radius
xx = (np.einsum("ab,ij->ijab", one, one) + np.einsum("ai,bj->ijab", one, one)
      + np.einsum("aj,bi->ijab", one, one)) / 5
j_quartet = [quartet.conj().T @ op @ quartet for op in total_j]
top = quartet @ np.linalg.eigh(j_quartet[2])[1][:, -1]
q_op = np.kron(3 * xx[2, 2] - np.einsum("iiab->ab", xx), np.eye(2))
q_orbital = (top.conj() @ q_op @ top).real
test_grad = trial_strain - one * np.trace(trial_strain) / 3
energy_op = np.kron(0.5 * np.einsum("ij,ijab->ab", test_grad, xx), np.eye(2))
electrostatic = quartet.conj().T @ energy_op @ quartet
spin_form = q_orbital / 6 * sum(test_grad[i, j] * j_quartet[i] @ j_quartet[j]
                                for i in range(3) for j in range(3))
assert np.allclose(electrostatic, spin_form, atol=1e-12)

# ---------- Model inputs for 75As in GaAs (rough sizes) ----------
c11, c12, c44 = 120e9, 54e9, 60e9      # Pa
s11, s44 = 2e22, 5e22                  # V/m^2
q_moment = 0.31e-28                    # m^2
e0 = 1e-3
larmor = 50e6                          # Hz
coupling = e_charge * q_moment / planck

elastic = (c12 * np.einsum("ij,kl->ijkl", one, one)
           + c44 * (np.einsum("ik,jl->ijkl", one, one)
                    + np.einsum("il,jk->ijkl", one, one)))
for a in range(3):
    elastic[a, a, a, a] += c11 - c12 - 2 * c44


def relaxed_strain(normal):
    """Minimise elastic energy over all strains that leave the plane fixed."""
    in_plane = e0 * (one - np.outer(normal, normal))
    free = [np.outer(normal, v) + np.outer(v, normal) for v in one]
    stiffness = np.array([[np.einsum("ij,ijkl,kl", f, elastic, g) for g in free]
                          for f in free])
    force = [-np.einsum("ij,ijkl,kl", f, elastic, in_plane) for f in free]
    return in_plane + sum(x * f for x, f in zip(np.linalg.solve(stiffness, force), free))


m_values = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m_values[1:] * (m_values[1:] + 1)), 1)
spin = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m_values)]


def spectrum(grad, field, nu_larmor=larmor):
    """Three neighbouring-level frequencies; first is the 3/2 - 1/2 line."""
    ham = -nu_larmor * sum(field[i] * spin[i] for i in range(3))
    ham = ham + coupling / 6 * sum(grad[i, j] * spin[i] @ spin[j]
                                   for i in range(3) for j in range(3))
    return np.diff(np.linalg.eigvalsh(ham))


def spacing(lines):
    return (lines[2] - lines[0]) / 2


axes = {"[001]": np.array([0.0, 0.0, 1.0]), "[111]": np.ones(3) / np.sqrt(3)}
bulk = c11 + 2 * c12
delta_formula = {"[001]": -e0 * bulk / c11, "[111]": -3 * e0 * bulk / (bulk + 4 * c44)}
vnn_formula = {"[001]": -s11 * e0 * bulk / c11,
               "[111]": -4 * s44 * e0 * bulk / (bulk + 4 * c44)}
results = {}
for label, n in axes.items():
    eps = relaxed_strain(n)
    stress = np.einsum("ijkl,kl->ij", elastic, eps)
    assert np.abs(stress @ n).max() < 1e-8 * np.abs(stress).max()
    eps_nn = n @ eps @ n
    assert abs(eps_nn - e0 - delta_formula[label]) < 1e-12
    grad = gradient_from_strain(s11, s44, eps)
    vnn = n @ grad @ n
    assert abs(vnn / vnn_formula[label] - 1) < 1e-10
    assert np.allclose(grad, vnn * (3 * np.outer(n, n) - one) / 2, atol=1e-9 * abs(vnn))
    lines = spectrum(grad, n)
    gap = spacing(lines)
    assert abs(gap / (coupling * vnn_formula[label] / 2) - 1) < 1e-8
    assert abs(lines[1] - larmor) < 1e-2
    # oblique field: first-order angular factor, error of third order
    side = np.cross(n, [1.0, -1.0, 0.0])
    side /= np.linalg.norm(side)
    angle = np.radians(35)
    oblique = spacing(spectrum(grad, np.cos(angle) * n + np.sin(angle) * side))
    assert abs(oblique - gap * (3 * np.cos(angle)**2 - 1) / 2) < 1e-3 * abs(gap)
    # field along the other axis: magic angle
    other = axes["[111]" if label == "[001]" else "[001]"]
    crossed = spectrum(grad, other)
    offset = (crossed[0] + crossed[2]) / 2 - crossed[1]
    assert abs(spacing(crossed)) < 1e-3 * abs(gap)
    assert abs(offset / (7 * gap**2 / (12 * larmor)) - 1) < 1e-2
    results[label] = (eps, eps_nn, vnn, lines, gap, oblique, spacing(crossed), offset)

# ---------- Printed values ----------
for name in groups:
    print(f"independent constants, site group {name}: {count[name]:.0f}")
print(f"constants for Td before tracelessness: {count_with_trace['Td']:.0f}")
for zeta, (a, b) in cluster.items():
    print(f"cluster, internal strain {zeta:.1f}: S11 = {a:.4f}, S44 = {b:.4f} (a/4=1, unit charge)")
print(f"p3/2 quadrupole moment / mean-square radius: {q_orbital:.4f}")
print(f"input c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa (rough)")
print(f"input S11, S44: {s11:.1e}, {s44:.1e} V/m^2 (rough size, sign chosen)")
print(f"input Q: {q_moment/1e-28:.2f} barn (rough)")
print(f"input in-plane strain: {100*e0:.2f} %")
print(f"input Larmor frequency: {larmor/1e6:.0f} MHz")
print(f"eQ/h: {coupling:.4e} Hz per V/m^2")
magic = np.degrees(np.arccos(axes['[001]'] @ axes['[111]']))
print(f"angle between [001] and [111]: {magic:.3f} degrees")
for label, (eps, eps_nn, vnn, lines, gap, oblique, cross, offset) in results.items():
    print(f"{label} normal strain: {100*eps_nn:.5f} %")
    print(f"{label} normal minus in-plane strain: {100*(eps_nn-e0):.5f} %")
    print(f"{label} cubic-axis strains xx, zz, xy: {100*eps[0,0]:.5f}, "
          f"{100*eps[2,2]:.5f}, {100*eps[0,1]:.5f} %")
    print(f"{label} gradient V_nn: {vnn:.4e} V/m^2")
    shifts = ", ".join(f"{(f-larmor)/1e3:.2f}" for f in lines[[0, 2]])
    print(f"{label} satellite shifts (3/2-1/2, -1/2 - -3/2): {shifts} kHz")
    print(f"{label} signed line spacing: {gap/1e3:.2f} kHz")
    print(f"{label} outer satellite separation: {2*abs(gap)/1e3:.2f} kHz")
    print(f"{label} signed spacing, field 35 degrees off n: {oblique/1e3:.2f} kHz")
    print(f"{label} crossed field, signed spacing left: {cross/1e3:.4f} kHz")
    print(f"{label} crossed field, satellites minus centre: {offset/1e3:.4f} kHz")
print(f"spacing ratio [111]/[001]: {results['[111]'][4]/results['[001]'][4]:.4f}")
print("every check passed")
```

Output:

```
independent constants, site group T: 3
independent constants, site group Th: 3
independent constants, site group O: 2
independent constants, site group Td: 2
independent constants, site group Oh: 2
constants for Td before tracelessness: 3
cluster, internal strain 0.0: S11 = 0.7612, S44 = -0.3806 (a/4=1, unit charge)
cluster, internal strain 0.6: S11 = 0.7612, S44 = 0.3892 (a/4=1, unit charge)
p3/2 quadrupole moment / mean-square radius: -0.4000
input c11, c12, c44: 120, 54, 60 GPa (rough)
input S11, S44: 2.0e+22, 5.0e+22 V/m^2 (rough size, sign chosen)
input Q: 0.31 barn (rough)
input in-plane strain: 0.10 %
input Larmor frequency: 50 MHz
eQ/h: 7.4958e-15 Hz per V/m^2
angle between [001] and [111]: 54.736 degrees
[001] normal strain: -0.09000 %
[001] normal minus in-plane strain: -0.19000 %
[001] cubic-axis strains xx, zz, xy: 0.10000, -0.09000, 0.00000 %
[001] gradient V_nn: -3.8000e+19 V/m^2
[001] satellite shifts (3/2-1/2, -1/2 - -3/2): 142.42, -142.42 kHz
[001] signed line spacing: -142.42 kHz
[001] outer satellite separation: 284.84 kHz
[001] signed spacing, field 35 degrees off n: -72.14 kHz
[001] crossed field, signed spacing left: 0.0000 kHz
[001] crossed field, satellites minus centre: 0.2366 kHz
[111] normal strain: -0.04615 %
[111] normal minus in-plane strain: -0.14615 %
[111] cubic-axis strains xx, zz, xy: 0.05128, 0.05128, -0.04872 %
[111] gradient V_nn: -9.7436e+19 V/m^2
[111] satellite shifts (3/2-1/2, -1/2 - -3/2): 365.18, -365.18 kHz
[111] signed line spacing: -365.18 kHz
[111] outer satellite separation: 730.36 kHz
[111] signed spacing, field 35 degrees off n: -184.96 kHz
[111] crossed field, signed spacing left: 0.0000 kHz
[111] crossed field, satellites minus centre: 1.5558 kHz
spacing ratio [111]/[001]: 2.5641
every check passed
```
